**Critical screening length of a Yukawa donor**

The program finds that the attraction $-e^{-r/D}/r$, in effective atomic units, loses its last bound state at $D_c=0.839904\,a^*$, where $D$ is the screening length and $a^*$ the effective Bohr radius. It asserts that this value, found by integrating the radial equation, lies between an analytic lower bound and variational upper bounds, and that five exponentials agree with it to within $10^{-4}\,a^*$. Quadrature confirms the trace of the squared kernel, the matrix elements and the coupling integral between neighbouring donors. Energies at $D=1$ and $2\,a^*$ are compared with a separate diagonalization, and the error of the linear law for the decay constant is shown to shrink towards threshold. Fermi–Dirac integrals at 10 K reproduce the zero-temperature critical density to within 1%. For rough gallium nitride parameters the output gives critical carrier densities of $2.9\times10^{18}$, $5.5\times10^{18}$ and $7.9\times10^{18}\ \mathrm{cm^{-3}}$ at 0, 300 and 500 K. It also shows that Lindhard screening raises the 0 K value by a factor of about 1.35, and that donor overlap and collision broadening are not small.

## Check in Python

```python
"""
Result under test: the attraction V(r) = -exp(-r/D)/r (effective atomic units)
binds an electron only if the screening length D exceeds D_c, near 0.84 a*.
Close to threshold E = -C (D-D_c)^2.
Symbols: x = r/D, g = 2D, K = k D, E = -k^2/2, w(x) = exp(-x)/x,
u = radial function times r, a* = effective Bohr radius.
The example is a rough model of silicon donors in gallium nitride.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, dblquad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

X_START, X_END = 1e-4, 40.0


def integrate_radial(g, K=0.0, l=0, dense=False):
    """Regular solution, started from its power series at the origin."""
    x = X_START
    c1 = -g / (2 * (l + 1))
    c2 = (K * K + g - g * c1) / (2 * (2 * l + 3))
    u0 = x * (1 + c1 * x + c2 * x * x)
    du0 = (l + 1) + (l + 2) * c1 * x + (l + 3) * c2 * x * x

    def rhs(t, y):
        return [y[1], (K * K + l * (l + 1) / t**2
                       - g * math.exp(-t) / t) * y[0]]
    return solve_ivp(rhs, (x, X_END), [u0, du0], method="DOP853",
                     rtol=1e-10, atol=1e-14, dense_output=dense)


def outer_mismatch(g, K=0.0, l=0):
    """Zero when the solution joins the decaying (or threshold) tail."""
    y = integrate_radial(g, K, l).y[:, -1]
    return y[1] + (K + l / X_END) * y[0]


def ground_K(g):
    D = g / 2
    low = 0.4 * D if D > 3 else 0.0   # keeps the 2s root out of the bracket
    return brentq(lambda K: outer_mismatch(g, K), low, D, xtol=1e-11)


def ground_energy(D):
    return -0.5 * (ground_K(2 * D) / D)**2


# Thresholds by direct integration
g_c = brentq(outer_mismatch, 1.0, 3.0, xtol=1e-11)
D_c = g_c / 2
D_2s = brentq(outer_mismatch, 4.0, 9.0) / 2
D_2p = brentq(lambda g: outer_mismatch(g, 0.0, 1), 5.0, 14.0) / 2
assert D_c < D_2s and D_c < D_2p

# Lower bound from the squared kernel, whose trace is found by quadrature
trace_formula = 2 * math.log(2) - 1
trace_numeric = dblquad(
    lambda y, x: 2 * min(x, y)**2 * math.exp(-x - y) / (x * y),
    0, 40, 0, lambda x: x)[0]
assert abs(trace_numeric - trace_formula) < 1e-6
D_lower = 1 / (2 * math.sqrt(trace_formula))

# Upper bound from a single exponential
single = minimize_scalar(
    lambda b: b / (4 * math.log((1 + b)**2 / (1 + 2 * b))),
    bounds=(0.5, 4), method="bounded")
D_upper, b_best = single.fun, single.x
assert D_lower < D_c < D_upper


# Several exponentials, closed-form matrices
def ritz_matrices(size):
    n = np.arange(1, size + 1, dtype=float)
    m = n[:, None]
    return m * n / (m + n), np.log((1 + m) * (1 + n) / (1 + m + n))


A3, B3 = ritz_matrices(3)
for m in range(1, 4):
    for n in range(1, 4):
        a_num = quad(lambda x: m * n * math.exp(-(m + n) * x), 0, 40)[0]
        b_num = quad(lambda x: math.expm1(-m * x) * math.expm1(-n * x)
                     * math.exp(-x) / x, 0, 40)[0]
        assert abs(a_num - A3[m - 1, n - 1]) < 1e-7
        assert abs(b_num - B3[m - 1, n - 1]) < 1e-7
ritz_D = []
for size in range(1, 6):
    A, B = ritz_matrices(size)
    ritz_D.append(1 / (2 * eigh(B, A, eigvals_only=True)[-1]))
assert all(value > D_c - 1e-7 for value in ritz_D)
assert abs(ritz_D[-1] - D_c) < 1e-4

# Threshold law, tested through bound states just above threshold
solution = integrate_radial(g_c, dense=True)
u_far = solution.y[0, -1]
I_c = quad(lambda x: math.exp(-x) / x * (solution.sol(x)[0] / u_far)**2,
           X_START, X_END, limit=200)[0]
C_law = 2 * I_c**2 / D_c**2
law_error = []
for excess in (0.01, 0.001):
    K_exact = ground_K(g_c * (1 + excess))
    law_error.append(abs(K_exact / (g_c * excess * I_c) - 1))
assert law_error[0] < 0.05 and law_error[1] < 0.2 * law_error[0]

# Finite binding, checked by diagonalization in functions r exp(-a r)
D_table = [10.0, 5.0, 2.0, 1.0, 0.9]
E_table = [ground_energy(D) for D in D_table]
exponents = 0.06 * 1.9**np.arange(12)
pair_sum = exponents[:, None] + exponents
overlap = 2 / pair_sum**3
kinetic = exponents[:, None] * exponents / pair_sum**3
for D, E in zip(D_table[2:4], E_table[2:4]):
    H = kinetic - 1 / (pair_sum + 1 / D)**2
    assert abs(eigh(H, overlap, eigvals_only=True)[0] - E) < 2e-5
E_weak = -0.5 + 1 / 10 - 0.75 / 10**2
assert abs(E_weak - E_table[0]) < 1e-3

# Example inputs, all rough typical values
mass_ratio, eps_r = 0.20, 9.5
eps_inf, phonon_eV = 5.3, 0.091
mobility_cm2, anisotropy, compensation = 200.0, 1.1, 0.2
mass = mass_ratio * sc.m_e
eps = eps_r * sc.epsilon_0
a_star = 4 * sc.pi * eps * sc.hbar**2 / (mass * sc.e**2)
hartree_meV = 1e3 * sc.hbar**2 / (mass * a_star**2) / sc.e
rydberg_meV = hartree_meV / 2

# Critical density at zero temperature
kF_c = math.pi / (4 * D_c**2)
n_scaled = kF_c**3 / (3 * math.pi**2)
n_zero = n_scaled / a_star**3
fermi_meV = hartree_meV * kF_c**2 / 2


def density_and_length(eta, T):
    """Carrier density (m^-3) and screening length (m) at reduced level eta."""
    Nc = 2 * (2 * sc.pi * mass * sc.k * T / sc.h**2)**1.5
    edge = math.sqrt(max(eta, 0.01))
    top = math.sqrt(max(eta, 0) + 50)
    half = quad(lambda y: y * y * expit(eta - y * y), 0, top,
                points=[edge], limit=200)[0] * 4 / math.sqrt(math.pi)
    minus = quad(lambda y: expit(eta - y * y), 0, top,
                 points=[edge], limit=200)[0] * 2 / math.sqrt(math.pi)
    dn_dmu = Nc * minus / (sc.k * T)
    return Nc * half, math.sqrt(eps / (sc.e**2 * dn_dmu))


def critical_density(T):
    eta = brentq(lambda z: density_and_length(z, T)[1] / a_star - D_c,
                 -10, 100)
    return density_and_length(eta, T)[0]


assert abs(critical_density(10.0) / n_zero - 1) < 0.01
n_up, n_mid, n_down = [density_and_length(1 + s, 300.0)[0]
                       for s in (1e-3, 0, -1e-3)]
slope = (n_up - n_down) / (2e-3 * sc.k * 300)
length_fd = math.sqrt(eps / (sc.e**2 * slope))
assert abs(length_fd / density_and_length(1, 300.0)[1] - 1) < 1e-5
n_300, n_500 = critical_density(300.0), critical_density(500.0)

binding_rows = []
for n_cm3 in (1e17, 1e18):
    eta = brentq(lambda z: density_and_length(z, 300.0)[0] / (n_cm3 * 1e6)
                 - 1, -15, 30)
    length = density_and_length(eta, 300.0)[1]
    binding_rows.append((n_cm3, length * 1e9,
                         -ground_energy(length / a_star) * hartree_meV))

# Neglected wave-vector dependence: zero-energy variational criterion
nodes, weights = np.polynomial.legendre.leggauss(300)
nodes, weights = (nodes + 1) / 2, weights / 2


def binding_strength(kF, lindhard):
    """Largest ratio of attraction to kinetic energy; binding if above one."""
    kappa2 = 4 * kF / math.pi
    t = np.concatenate([nodes, 1 / nodes])
    dq = 2 * kF * np.concatenate([weights, weights / nodes**2])
    q = 2 * kF * t
    response = np.ones_like(t)
    if lindhard:
        response = 0.5 + (1 - t * t) / (4 * t) * np.log(
            np.abs((1 + t) / (1 - t)))
    s = math.sqrt(kappa2) * np.arange(1, 6)
    A = s[:, None] * s / (s[:, None] + s)
    B = np.empty((5, 5))
    for i in range(5):
        for j in range(5):
            shape = (math.pi / 2 - np.arctan(q / s[i]) - np.arctan(q / s[j])
                     + np.arctan(q / (s[i] + s[j])))
            B[i, j] = 4 / math.pi * np.sum(
                dq * q * shape / (q * q + kappa2 * response))
    return eigh(B, A, eigvals_only=True)[-1]


assert abs(binding_strength(kF_c, False) - 1) < 1e-3
kF_lindhard = brentq(lambda k: binding_strength(k, True) - 1, 0.5, 10)
lindhard_factor = (kF_lindhard / kF_c)**3
assert lindhard_factor > 1

# Other neglected effects
carriers_in_sphere = 4 * math.pi / 3 * D_c**3 * n_scaled
spacing = n_scaled**(-1 / 3)
resonance = (1 + spacing) * math.exp(-spacing)
resonance_num = sum(
    dblquad(lambda s, r: 2 / spacing * s * math.exp(-s - r), lo, hi,
            lambda r: abs(r - spacing), lambda r: r + spacing)[0]
    for lo, hi in ((0, spacing), (spacing, 50)))
assert abs(resonance_num - resonance) < 1e-6
broadening_meV = 1e3 * sc.hbar / (mass * mobility_cm2 * 1e-4)
polaron_alpha = (sc.fine_structure * sc.c
                 * math.sqrt(mass / (2 * phonon_eV * sc.e))
                 * (1 / eps_inf - 1 / eps_r))
polaron_factor = (1 + polaron_alpha / 6)**3
m_axial = mass_ratio / anisotropy**(2 / 3)
m_lateral = anisotropy * m_axial
m_inverse_mean = 3 / (2 / m_lateral + 1 / m_axial)
anisotropy_factor = (m_inverse_mean / mass_ratio)**6
field_MVcm = rydberg_meV * 1e-3 / a_star * 1e-8

print(f"critical screening length D_c = {D_c:.6f} a*")
print(f"critical coupling g_c = {g_c:.6f}")
print(f"2s threshold = {D_2s:.4f} a*; 2p threshold = {D_2p:.4f} a*")
print(f"trace of squared kernel = {trace_formula:.6f}")
print(f"lower bound on D_c = {D_lower:.5f} a*")
print(f"one-exponential upper bound = {D_upper:.5f} a*, b = {b_best:.3f}")
for size, value in enumerate(ritz_D, 1):
    print(f"upper bound, {size} fixed exponentials = {value:.6f} a*")
print(f"threshold integral I = {I_c:.5f}")
print(f"threshold coefficient C = {C_law:.5f} Hartree*/a*^2")
print(f"error of K law at 1% excess = {100 * law_error[0]:.3f} %")
print(f"error of K law at 0.1% excess = {100 * law_error[1]:.4f} %")
for D, E in zip(D_table, E_table):
    print(f"D = {D:.1f} a*: E = {E:.6f} Hartree*")
print(f"weak-screening formula at D = 10 a*: {E_weak:.6f} Hartree*")
print(f"threshold law at D = 0.9 a*: {-C_law*(0.9-D_c)**2:.6f} Hartree*")
print(f"input mass = {mass_ratio:.2f} m_e; permittivity = {eps_r:.1f}")
print(f"effective Bohr radius a* = {a_star * 1e9:.3f} nm")
print(f"unscreened binding energy = {rydberg_meV:.2f} meV")
print(f"critical screening length = {D_c * a_star * 1e9:.3f} nm")
print(f"critical k_F a* at 0 K = {kF_c:.4f}")
print(f"critical n a*^3 at 0 K = {n_scaled:.5f}")
print(f"critical n^(1/3) a* at 0 K = {n_scaled**(1/3):.4f}")
print(f"critical density at 0 K = {n_zero * 1e-6:.3e} cm^-3")
print(f"Fermi energy there = {fermi_meV:.2f} meV")
print(f"thermal energy at 300 K = {1e3 * sc.k * 300 / sc.e:.2f} meV")
print(f"critical density at 300 K = {n_300 * 1e-6:.3e} cm^-3")
print(f"critical density at 500 K = {n_500 * 1e-6:.3e} cm^-3")
print(f"compensation ratio N_A/N_D = {compensation:.1f}")
print(f"donors needed at 300 K = {n_300*1e-6/(1-compensation):.3e} cm^-3")
for n_cm3, length_nm, binding in binding_rows:
    print(f"300 K, n = {n_cm3:.0e} cm^-3: D = {length_nm:.3f} nm, "
          f"binding = {binding:.3f} meV")
print(f"Lindhard / Yukawa critical density at 0 K = {lindhard_factor:.3f}")
print(f"carriers in sphere of radius D_c, 0 K = {carriers_in_sphere:.3f}")
print(f"donor spacing n^(-1/3) at 0 K = {spacing * a_star * 1e9:.2f} nm")
print(f"neighbour resonance integral = {resonance * hartree_meV:.2f} meV")
print(f"input mobility = {mobility_cm2:.0f} cm2/Vs")
print(f"collision broadening hbar/tau = {broadening_meV:.1f} meV")
print(f"inputs: eps_inf = {eps_inf:.1f}; phonon = {phonon_eV*1e3:.0f} meV")
print(f"polaron coupling alpha = {polaron_alpha:.3f}")
print(f"polaron factor on 0 K density = {polaron_factor:.3f}")
print(f"input mass anisotropy (lateral/axial) = {anisotropy:.1f}")
print(f"anisotropy factor, spherical trial = {anisotropy_factor:.4f}")
print(f"field unit Rydberg*/(e a*) = {field_MVcm:.3f} MV/cm")
print("every check passed")
```

Printed output:

```
critical screening length D_c = 0.839904 a*
critical coupling g_c = 1.679808
2s threshold = 3.2236 a*; 2p threshold = 4.5410 a*
trace of squared kernel = 0.386294
lower bound on D_c = 0.80447 a*
one-exponential upper bound = 0.84019 a*, b = 1.535
upper bound, 1 fixed exponentials = 0.869015 a*
upper bound, 2 fixed exponentials = 0.839966 a*
upper bound, 3 fixed exponentials = 0.839926 a*
upper bound, 4 fixed exponentials = 0.839910 a*
upper bound, 5 fixed exponentials = 0.839906 a*
threshold integral I = 0.44124
threshold coefficient C = 0.55197 Hartree*/a*^2
error of K law at 1% excess = 0.090 %
error of K law at 0.1% excess = 0.0091 %
D = 10.0 a*: E = -0.407058 Hartree*
D = 5.0 a*: E = -0.326809 Hartree*
D = 2.0 a*: E = -0.148117 Hartree*
D = 1.0 a*: E = -0.010286 Hartree*
D = 0.9 a*: E = -0.001758 Hartree*
weak-screening formula at D = 10 a*: -0.407500 Hartree*
threshold law at D = 0.9 a*: -0.001993 Hartree*
input mass = 0.20 m_e; permittivity = 9.5
effective Bohr radius a* = 2.514 nm
unscreened binding energy = 30.15 meV
critical screening length = 2.111 nm
critical k_F a* at 0 K = 1.1133
critical n a*^3 at 0 K = 0.04661
critical n^(1/3) a* at 0 K = 0.3599
critical density at 0 K = 2.935e+18 cm^-3
Fermi energy there = 37.37 meV
thermal energy at 300 K = 25.85 meV
critical density at 300 K = 5.535e+18 cm^-3
critical density at 500 K = 7.878e+18 cm^-3
compensation ratio N_A/N_D = 0.2
donors needed at 300 K = 6.919e+18 cm^-3
300 K, n = 1e+17 cm^-3: D = 11.741 nm, binding = 19.081 meV
300 K, n = 1e+18 cm^-3: D = 3.960 nm, binding = 5.632 meV
Lindhard / Yukawa critical density at 0 K = 1.350
carriers in sphere of radius D_c, 0 K = 0.116
donor spacing n^(-1/3) at 0 K = 6.98 nm
neighbour resonance integral = 14.15 meV
input mobility = 200 cm2/Vs
collision broadening hbar/tau = 28.9 meV
inputs: eps_inf = 5.3; phonon = 91 meV
polaron coupling alpha = 0.456
polaron factor on 0 K density = 1.246
input mass anisotropy (lateral/axial) = 1.1
anisotropy factor, spherical trial = 0.9939
field unit Rydberg*/(e a*) = 0.120 MV/cm
every check passed
```
